# Kumagai–Oba Alignment from Site Potentials and an Anisotropic Point-Charge Model: a numerical check

```python
"""
Result under test (Kumagai-Oba correction for a charged defect in a supercell):
    E_isolated = E_periodic + E_PC - q * dphi
    E_PC = -(k/2) q^2 psi(0),  dphi = mean over far sites of (phi - k q G_per)
q: defect charge (e); k: Coulomb constant (eV nm); phi: potential of a positive
test charge (V); eps: dielectric tensor; G_per: zero-average periodic potential
of a unit point charge plus background; psi = G_per minus the isolated potential.
The supercell calculation is played by a plane-wave sum for Gaussian charges in
a linear dielectric. Energies are in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erf, erfc

K = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm


def integer_grid(nmax):
    axes = [np.arange(-n, n + 1) for n in nmax]
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


def quadratic(vectors, matrix):
    return ((vectors @ matrix) * vectors).sum(axis=-1)


def periodic_system(cell, kernel, charges, positions, cov, points):
    """Energy and site potentials from the plane-wave sum without G = 0."""
    volume = abs(np.linalg.det(cell))
    gmax = 6.0 / np.sqrt(np.linalg.eigvalsh(cov)[0])
    nmax = np.ceil(gmax * np.linalg.norm(cell, axis=1) / (2 * np.pi)).astype(int)
    n = integer_grid(nmax)
    half = (n[:, 0] > 0) | ((n[:, 0] == 0) & (n[:, 1] > 0)) | (
        (n[:, 0] == 0) & (n[:, 1] == 0) & (n[:, 2] > 0))
    g = n[half] @ (2 * np.pi * np.linalg.inv(cell).T)
    g = g[(g**2).sum(axis=1) < gmax**2]
    rho = np.exp(-0.5 * quadratic(g, cov)) * (np.exp(-1j * g @ positions.T) @ charges)
    weight = kernel(g)
    energy = K / volume * np.sum(weight * np.abs(rho)**2)
    phi = np.empty(len(points))
    for start in range(0, len(points), 50):
        block = points[start:start + 50]
        waves = np.exp(1j * block @ g.T)
        phi[start:start + 50] = 2 * K / volume * (waves @ (weight * rho)).real
    return energy, phi


def local_kernel(eps):
    return lambda g: 4 * np.pi / quadratic(g, eps)


def isolated_energy(eps, charges, positions, cov, kappa=0.0):
    """Self-energy of the same charges without images, by quadrature.
    The kernel is 4 pi / (k.eps.k + kappa^2)."""
    x, w = np.polynomial.legendre.leggauss(200)
    u, w = 0.5 * (x + 1), 0.5 * w
    scale = np.trace(cov) / np.trace(eps)
    s = scale * (1 / u**2 - 1)
    a = cov[None] + s[:, None, None] * eps[None]
    front = w * 2 * scale / u**3 * np.exp(-kappa**2 * s)
    front = front / np.sqrt(4 * np.pi * np.linalg.det(a))
    a_inv = np.linalg.inv(a)
    total = 0.0
    for qa, ra in zip(charges, positions):
        for qb, rb in zip(charges, positions):
            d = ra - rb
            expo = np.einsum("i,nij,j->n", d, a_inv, d) / 4
            total += qa * qb * np.sum(front * np.exp(-expo))
    return 0.5 * K * total


def ewald(points, cell, eps, remove_self=False, split=1.0):
    """G_per (or psi, if remove_self) in 1/nm for a unit point charge at 0."""
    points = np.atleast_2d(points)
    volume = abs(np.linalg.det(cell))
    root_det = np.sqrt(np.linalg.det(eps))
    eps_inv = np.linalg.inv(eps)
    eta = split * np.sqrt(np.pi) / (volume / root_det)**(1 / 3)
    n = integer_grid([5, 5, 5])
    n = n[np.any(n != 0, axis=1)]
    g = n @ (2 * np.pi * np.linalg.inv(cell).T)
    geg = quadratic(g, eps)
    recip = 4 * np.pi / volume * np.exp(-geg / (4 * eta**2)) / geg
    result = np.cos(points @ g.T) @ recip - np.pi / (volume * eta**2)
    x = eta * np.sqrt(quadratic(points[:, None, :] - (n @ cell)[None], eps_inv))
    result += eta / root_det * (erfc(x) / x).sum(axis=1)
    x0 = eta * np.sqrt(quadratic(points, eps_inv))
    if remove_self:
        safe = np.where(x0 < 1e-8, 1.0, x0)
        home = -np.where(x0 < 1e-8, 2 / np.sqrt(np.pi), erf(safe) / safe)
    else:
        home = erfc(x0) / x0
    return result + eta / root_det * home


def psi_hessian(cell, eps, h=0.005):
    unit = np.eye(3) * h
    hess = np.empty((3, 3))
    for i in range(3):
        for j in range(3):
            pts = np.array([unit[i] + unit[j], unit[i] - unit[j],
                            -unit[i] + unit[j], -unit[i] - unit[j]])
            v = ewald(pts, cell, eps, remove_self=True)
            hess[i, j] = (v[0] - v[1] - v[2] + v[3]) / (4 * h**2)
    return hess


origin = np.zeros((1, 3))

# ---- Skew cell, strongly anisotropic tensor --------------------------------
skew = np.array([[1.2, 0.0, 0.0], [0.2, 1.1, 0.0], [0.1, 0.3, 1.3]])
eps_s = np.array([[12.0, 1.5, 0.0], [1.5, 7.0, 0.5], [0.0, 0.5, 4.0]])
vol_s = abs(np.linalg.det(skew))
psi0_s = ewald(origin, skew, eps_s, True)[0]
assert abs(psi0_s - ewald(origin, skew, eps_s, True, 1.2)[0]) < 1e-9
hess_s = psi_hessian(skew, eps_s)
trace_s = np.sum(eps_s * hess_s)
assert abs(trace_s * vol_s / (4 * np.pi) - 1) < 2e-3

# Charge whose second-moment tensor is proportional to eps
m_match = 0.0006
far_s = np.array([[.5, 0, 0], [0, .5, 0], [0, 0, .5], [.5, .5, 0], [.5, .5, .5]]) @ skew
one = np.array([1.0])
e_match, phi_match = periodic_system(skew, local_kernel(eps_s), one, origin,
                                     m_match * eps_s, far_s)
offsets = phi_match - K * ewald(far_s, skew, eps_s)
offset_formula = 2 * np.pi * K * m_match / vol_s
assert np.max(np.abs(offsets - offset_formula)) < 1e-6
iso_match = isolated_energy(eps_s, one, origin, m_match * eps_s)
match_error = e_match - 0.5 * K * psi0_s - offsets.mean() - iso_match
assert abs(match_error) < 1e-6

# Off-centre charge with a second moment not proportional to eps
q_un = np.array([0.7, 0.3])
r_un = np.array([[0.06, 0.0, 0.04], [0.02, 0.05, 0.0]])
cov_un = 0.04**2 * np.eye(3)
e_un, _ = periodic_system(skew, local_kernel(eps_s), q_un, r_un, cov_un, origin)
iso_un = isolated_energy(eps_s, q_un, r_un, cov_un)
dipole = q_un @ r_un
central = np.einsum("a,ai,aj->ij", q_un, r_un, r_un) + cov_un - np.outer(dipole, dipole)
moment_direct = e_un - iso_un - 0.5 * K * psi0_s
moment_formula = 0.5 * K * np.sum(central * hess_s)
m_un = np.trace(np.linalg.inv(eps_s) @ central) / 3
isotropic_part = 2 * np.pi * K * m_un / vol_s
quadrupole_part = 0.5 * K * np.sum((central - m_un * eps_s) * hess_s)
assert abs(moment_direct - moment_formula) < 0.03 * isotropic_part

# ---- Model silicon vacancy in 4H-SiC, rough round parameters ---------------
a_lat, c_lat = 0.31, 1.00
eps = np.diag([9.7, 9.7, 10.2])
eps_clamped = np.diag([6.6, 6.6, 6.8])
charge, width = -2.0, 0.08
cov = width**2 * np.eye(3)


def sic_supercell(n, m):
    """Cell and nearest-image site vectors from a removed Si atom."""
    prim = np.array([[a_lat, 0, 0], [-a_lat / 2, a_lat * np.sqrt(3) / 2, 0],
                     [0, 0, c_lat]])
    lateral = {"A": (0, 0), "B": (1 / 3, 2 / 3), "C": (2 / 3, 1 / 3)}
    basis = []
    for layer, letter in enumerate("ABCB"):
        for lift in (0, 3 / 16):
            basis.append([*lateral[letter], layer / 4 + lift])
    steps = np.array([[i, j, l] for i in range(n) for j in range(n) for l in range(m)])
    sites = (steps[:, None, :] + np.array(basis)[None]).reshape(-1, 3) @ prim
    cell = prim * np.array([n, n, m])[:, None]
    shifts = integer_grid([1, 1, 1]) @ cell
    images = sites[:, None, :] - shifts[None]
    nearest = np.argmin((images**2).sum(axis=2), axis=1)
    sites = images[np.arange(len(sites)), nearest]
    dist = np.linalg.norm(sites, axis=1)
    sites = sites[dist > 1e-6]
    lengths = np.linalg.norm(shifts, axis=1)
    return cell, sites, lengths[lengths > 1e-6].min() / 2


results = []
for n, m in ((4, 1), (6, 2), (8, 2)):
    cell, sites, radius = sic_supercell(n, m)
    dist = np.linalg.norm(sites, axis=1)
    near = sites[np.argsort(dist)[:4]]
    far = sites[dist >= radius - 1e-9]
    charges = np.full(4, charge / 4)
    assert np.allclose(charges @ near, 0, atol=1e-10)
    volume = abs(np.linalg.det(cell))
    points = np.vstack([far, near])
    e_per, phi = periodic_system(cell, local_kernel(eps), charges, near, cov, points)
    e_iso = isolated_energy(eps, charges, near, cov)
    phi_pc = K * charge * ewald(points, cell, eps)
    diff = phi - phi_pc
    dphi = diff[:len(far)].mean()
    psi0 = ewald(origin, cell, eps, True)[0]
    e_pc = -0.5 * K * charge**2 * psi0
    second = np.einsum("a,ai,aj->ij", charges, near, near) + charge * cov
    m_def = np.trace(np.linalg.inv(eps) @ second) / 3
    dphi_formula = 2 * np.pi * K * m_def / volume
    r = dict(n=n, m=m, cell=cell, atoms=len(sites), radius=radius, far=far, near=near,
             volume=volume, e_per=e_per, e_iso=e_iso, psi0=psi0, e_pc=e_pc, dphi=dphi,
             spread=diff[:len(far)].std(), near_diff=diff[len(far):].mean(),
             dphi_formula=dphi_formula, align=-charge * dphi, phi=phi, phi_pc=phi_pc,
             err_raw=e_per - e_iso, err_pc=e_per + e_pc - e_iso,
             err_full=e_per + e_pc - charge * dphi - e_iso)
    assert abs(r["err_full"]) < 0.3 * abs(r["err_pc"]) < 0.3 * abs(r["err_raw"])
    assert abs(dphi / dphi_formula - 1) < 0.25
    results.append(r)

small, large = results[0], results[2]
scaling = small["err_pc"] / large["err_pc"]      # same shape, doubled edges
assert 7 < scaling < 9
assert abs(small["near_diff"] - small["dphi"]) > abs(small["dphi"])

# ---- Effects left out of the local dielectric model ------------------------
eps_mean = np.trace(eps) / 3
screen_length = 0.04
kappa = 1 / screen_length
beta = 1 - 1 / eps_mean
a_disp = beta / kappa**2
charges = np.full(4, charge / 4)
extra_per, extra_phi = periodic_system(
    small["cell"], lambda g: 4 * np.pi * beta / ((g**2).sum(axis=1) + kappa**2),
    charges, small["near"], cov, small["far"])
extra_iso = beta * isolated_energy(np.eye(3), charges, small["near"], cov, kappa)
extra_energy = extra_per - extra_iso
extra_offset = extra_phi.mean()
disp_formula = 2 * np.pi * K * a_disp * charge**2 / small["volume"]
assert abs(extra_energy / -disp_formula - 1) < 1e-3
# nearest sampled sites still feel the tail of the short-range potential
assert abs(charge * extra_offset / (-2 * disp_formula) - 1) < 0.05
disp_residual = extra_energy - charge * extra_offset

pc_clamped = -0.5 * K * charge**2 * ewald(origin, small["cell"], eps_clamped, True)[0]
pc_mean = -0.5 * K * charge**2 * ewald(origin, small["cell"], eps_mean * np.eye(3), True)[0]

temperature, carriers_cm3 = 300.0, 1e17
kt = sc.k * temperature / sc.e
debye = np.sqrt(eps_mean * kt / (4 * np.pi * K * carriers_cm3 * 1e-21))
integral = quad(lambda t: -1 / (t**2 + 1), 0, np.inf)[0]
carrier_shift = K * charge**2 / (np.pi * eps_mean * debye) * integral
assert abs(carrier_shift + K * charge**2 / (2 * eps_mean * debye)) < 1e-8

# ---- Output ----------------------------------------------------------------
print(f"Coulomb constant k = {K:.6f} eV nm")
print("SKEW-CELL TESTS (unit charge)")
print(f"volume = {vol_s:.4f} nm^3, psi(0) = {psi0_s:.6f} 1/nm")
print(f"eps:psi'' = {trace_s:.5f}, 4 pi/volume = {4*np.pi/vol_s:.5f} 1/nm^3")
print(f"matched m = {m_match:.4f} nm^2")
print(f"far offsets: min {1e3*offsets.min():.5f}, max {1e3*offsets.max():.5f} mV")
print(f"offset from formula = {1e3*offset_formula:.5f} mV")
print(f"matched charge, corrected-energy error = {match_error:.1e} eV")
print(f"unmatched, second-moment energy: direct {1e3*moment_direct:.4f} meV")
print(f"  from moment formula {1e3*moment_formula:.4f} meV")
print(f"  part proportional to eps {1e3*isotropic_part:.4f} meV")
print(f"  quadrupole remainder {1e3*quadrupole_part:.4f} meV")
print("MODEL Si VACANCY IN 4H-SiC (rough parameters)")
print(f"a = {a_lat:.2f} nm, c = {c_lat:.2f} nm, q = {charge:.0f} e")
print(f"eps_perp = {eps[0,0]:.1f}, eps_par = {eps[2,2]:.1f}, Gaussian width = {width:.2f} nm")
print(f"isolated energy = {small['e_iso']:.5f} eV")
for r in results:
    print(f"cell {r['n']}x{r['n']}x{r['m']}: {r['atoms']} atoms, {r['volume']:.4f} nm^3, "
          f"radius {r['radius']:.3f} nm, {len(r['far'])} far sites")
    print(f"  E_per {r['e_per']:.5f}, E_PC {r['e_pc']:.5f}, -q dphi {r['align']:.5f} eV")
    print(f"  dphi {1e3*r['dphi']:.3f}, spread {1e3*r['spread']:.3f}, "
          f"moment formula {1e3*r['dphi_formula']:.3f} mV")
    print(f"  errors: raw {1e3*r['err_raw']:.2f}, PC only {1e3*r['err_pc']:.2f}, "
          f"full {1e3*r['err_full']:.2f} meV")
print(f"PC-only error ratio, 4x4x1 to 8x8x2 = {scaling:.3f}")
print("DETAILS FOR 4x4x1")
print(f"psi(0) = {small['psi0']:.6f} 1/nm")
i_far = int(np.argmax(np.linalg.norm(small["far"], axis=1)))
print(f"farthest site: r = {np.linalg.norm(small['far'][i_far]):.4f} nm")
print(f"  phi = {1e3*small['phi'][i_far]:.3f} mV, point-charge model = "
      f"{1e3*small['phi_pc'][i_far]:.3f} mV")
print(f"mean offset at the 4 nearest sites = {1e3*small['near_diff']:.2f} mV")
print(f"total correction = {small['e_pc'] + small['align']:.4f} eV = "
      f"{(small['e_pc'] + small['align'])*sc.e/sc.physical_constants['Hartree energy'][0]:.6f} Ha")
print("NEGLECTED EFFECTS FOR 4x4x1")
print(f"screening length = {screen_length:.2f} nm, a = {a_disp:.6f} nm^2")
print(f"dispersion: energy shift {1e3*extra_energy:.2f} meV, "
      f"site offset {1e3*extra_offset:.2f} mV")
print(f"  added error after correction {1e3*disp_residual:.2f} meV, "
      f"formula {1e3*disp_formula:.2f} meV")
print(f"clamped-ion eps = {eps_clamped[0,0]:.1f}, {eps_clamped[2,2]:.1f}: "
      f"E_PC = {pc_clamped:.4f} eV")
print(f"  change from static tensor = {pc_clamped - small['e_pc']:.4f} eV")
print(f"isotropic mean eps = {eps_mean:.3f}: E_PC change = {1e3*(pc_mean-small['e_pc']):.3f} meV")
print(f"carriers {carriers_cm3:.0e} cm^-3 at {temperature:.0f} K: Debye length {debye:.2f} nm")
print(f"  free-carrier energy shift = {1e3*carrier_shift:.2f} meV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Coulomb constant k = 1.439965 eV nm
SKEW-CELL TESTS (unit charge)
volume = 1.7160 nm^3, psi(0) = -0.305156 1/nm
eps:psi'' = 7.32457, 4 pi/volume = 7.32306 1/nm^3
matched m = 0.0006 nm^2
far offsets: min 3.16348, max 3.16348 mV
offset from formula = 3.16348 mV
matched charge, corrected-energy error = 2.2e-12 eV
unmatched, second-moment energy: direct 0.9412 meV
  from moment formula 0.9386 meV
  part proportional to eps 1.7606 meV
  quadrupole remainder -0.8224 meV
MODEL Si VACANCY IN 4H-SiC (rough parameters)
a = 0.31 nm, c = 1.00 nm, q = -2 e
eps_perp = 9.7, eps_par = 10.2, Gaussian width = 0.08 nm
isolated energy = 1.21944 eV
cell 4x4x1: 127 atoms, 1.3316 nm^3, radius 0.500 nm, 81 far sites
  E_per 0.51742, E_PC 0.75231, -q dphi -0.05035 eV
  dphi -25.175, spread 6.561, moment formula -25.243 mV
  errors: raw -702.03, PC only 50.28, full -0.07 meV
cell 6x6x2: 575 atoms, 5.9922 nm^3, radius 0.930 nm, 252 far sites
  E_per 0.77320, E_PC 0.45757, -q dphi -0.01119 eV
  dphi -5.593, spread 0.841, moment formula -5.609 mV
  errors: raw -446.24, PC only 11.33, full 0.14 meV
cell 8x8x2: 1023 atoms, 10.6528 nm^3, radius 1.000 nm, 616 far sites
  E_per 0.84954, E_PC 0.37616, -q dphi -0.00636 eV
  dphi -3.178, spread 0.410, moment formula -3.155 mV
  errors: raw -369.91, PC only 6.25, full -0.11 meV
PC-only error ratio, 4x4x1 to 8x8x2 = 8.048
DETAILS FOR 4x4x1
psi(0) = -0.261226 1/nm
farthest site: r = 0.8732 nm
  phi = 162.463 mV, point-charge model = 183.235 mV
mean offset at the 4 nearest sites = 82.17 mV
total correction = 0.7020 eV = 0.025797 Ha
NEGLECTED EFFECTS FOR 4x4x1
screening length = 0.04 nm, a = 0.001438 nm^2
dispersion: energy shift -39.08 meV, site offset 38.77 mV
  added error after correction 38.46 meV, formula 39.08 meV
clamped-ion eps = 6.6, 6.8: E_PC = 1.1144 eV
  change from static tensor = 0.3621 eV
isotropic mean eps = 9.867: E_PC change = 1.718 meV
carriers 1e+17 cm^-3 at 300 K: Debye length 11.87 nm
  free-carrier energy shift = -24.58 meV
ALL CHECKS PASSED
```
